# Why perpendicular stripes on GaAs (100) etch into V and dovetail grooves

## 1. A gallium face that does not etch

Let the wafer's outward normal be $[100]$, with Ga at the origin of the cubic cell of edge $a$ and As at $(a/4)(1,1,1)$. An inert mask covers the surface except for a long, straight stripe. Suppose that the etchant removes a Ga atom when it has at most two bonds left, and an As atom when it has at most three. A Ga atom with three bonds therefore stays for ever, while an As atom with three bonds leaves. Contact with the mask counts as an unbroken bond.

The bonds from a Ga atom point along

$$[111],\quad[1\bar1\bar1],\quad[\bar11\bar1],\quad[\bar1\bar11].$$

The first two point up, towards the etchant, and their sideways parts lie along $\pm[011]$. The last two point down and spread along $\pm[01\bar1]$. For As every bond is reversed, so its upward bonds spread along $\pm[01\bar1]$ and its downward bonds along $\pm[011]$. From one layer to the next, the plane containing the upward bonds turns by 90°.

**Stripe along $[01\bar1]$.** The cross-section shows the sideways direction $[011]$.

- A Ga atom has one upper neighbour to its left and one to its right. At the edge of the opening it loses one of them, keeps three bonds and stays. Further in, it loses both and leaves.
- An As atom has both upper neighbours in the atomic column directly above it. If that column has gone, the As atom has two bonds left and leaves.

Each double layer therefore has one column fewer to lose than the double layer above. The groove narrows.

**Stripe along $[011]$.** The roles are exchanged.

- An As atom at the edge loses one of its two upper neighbours. It has three bonds left, but for As this is not enough, and it leaves.
- The Ga atom below has then lost both upper neighbours, and it leaves too.

Each double layer loses one column more than the one above. The groove widens.

In both cases the edge moves sideways by $a/(2\sqrt2)$ for each double layer of depth $a/2$. The angle $\alpha$ between wall and wafer surface obeys

$$\tan\alpha=\frac{a/2}{a/(2\sqrt2)}=\sqrt2,\qquad \alpha=54.74^\circ .$$

**Removing the inequality.** Now let three-bonded As survive as well. On the $[011]$ stripe the edge As atom stays, and that groove narrows too. Two equally resistant species give two V grooves. If As alone is the resistant species, the two shapes change places. An atom-by-atom simulation of these rules gave the same outcomes. The lattice supplies the 90° turn, but the difference between the grooves comes from the unequal resistance of the two species.

## 2. The contribution of geometry: which faces are available

Name a face by its normal pointing from solid to etchant. A bond $\mathbf b$ is cut by a face with normal $\mathbf n$ if $\mathbf b\cdot\mathbf n>0$. For $\mathbf n=[111]$ the four Ga bonds give products in the ratio $3:-1:-1:-1$, so a Ga atom loses one bond. For As the signs are reversed, and it loses three. The unreconstructed termination with fewest broken bonds is therefore Ga on $(111)$, called A, and As on $(\bar1\bar1\bar1)$, called B.

A wall must contain the stripe direction, so its normal is perpendicular to the stripe. A normal with positive first index faces upwards and belongs to a narrowing groove; one with negative first index belongs to an overhang.

| Stripe | Upward-facing walls | Overhanging walls |
|---|---|---|
| $[01\bar1]$ | $(111),(1\bar1\bar1)$: A | $(\bar111),(\bar1\bar1\bar1)$: B |
| $[011]$ | $(11\bar1),(1\bar11)$: B | $(\bar11\bar1),(\bar1\bar11)$: A |

Each stripe offers both shapes. Geometry fixes the menu, and the rates make the choice. If A is slow enough compared with the other faces, both grooves acquire A walls, facing upwards in one and overhanging in the other; the overhanging walls may cover only part of the depth (section 6). On the opposite wafer face up and down are exchanged, and with them the stripe labels.

## 3. The contribution of chemistry: why A can be slow

Ga brings three valence electrons to four bonds, or $3/4$ per bond; As brings five, or $5/4$. Together they make the two electrons of a bond. When bonds are cut, the dangling orbital of As lies lower in energy. Ga dangling orbitals therefore tend to be empty and As dangling orbitals to be filled lone pairs. An ideal A face carries only Ga dangling bonds and an ideal B face only As ones, so reaching these fillings needs reconstruction or adsorbates. An oxidant seeks electrons, and a B face offers them more readily.

This argument makes the order $R_A<R_B$ plausible for oxidizing etchants. It does not calculate the rates, which also depend on adsorbed species and on how the oxides dissolve. Below, the rates are inputs.

## 4. The contribution of finite rates: how a wall moves

Let $y$ be the depth below the mask and $x(y,t)$ the position of the right-hand wall, measured from the centre of an opening of width $w$. Put $p=\partial x/\partial y$. The unit normal pointing into the solid is $(1,-p)/\sqrt{1+p^2}$. In time $dt$ the wall advances by $R\,dt$ along this normal. At fixed depth the sideways shift is larger, by one over the normal's $x$ component:

$$\frac{\partial x}{\partial t}=G(p)=R\sqrt{1+p^2}.$$

For {111} walls $|p|=\cot\alpha=1/\sqrt2$, so $G=\sqrt{3/2}\,R$. For a vertical {110} wall $p=0$ and $G=R_{110}$.

At the start every possible wall passes through the mask edge, $x=w/2$, $y=0$. The corner there, slightly rounded, contains all slopes between the floor and the underside of the mask. A flat facet of slope $p$ lies at time $t$ on the line $x=w/2+py+G(p)t$. The cavity is convex, so it lies to the left of every such line. A facet that lags behind its neighbours cuts off the corner between them and lengthens; one that runs ahead shrinks and vanishes. Hence

$$x(y,t)=\min_p\left[\frac w2+py+G(p)t\right],\qquad 0\le y\le R_{100}t .$$

A wall of intermediate slope is taken to consist of steps of the two neighbouring facets. If a fraction $\lambda$ of its depth belongs to facet 2, then $p=(1-\lambda)p_1+\lambda p_2$ and $G=(1-\lambda)G_1+\lambda G_2$. The bracket is then linear between facets, and its minimum lies at a facet. Three candidates remain besides the floor:

$$\begin{aligned}
x_{\rm up}&=\tfrac w2+\sqrt{\tfrac32}\,R_{\rm up}t-\tfrac{y}{\sqrt2},\\
x_{110}&=\tfrac w2+R_{110}t,\\
x_{\rm over}&=\tfrac w2+\sqrt{\tfrac32}\,R_{\rm over}t+\tfrac{y}{\sqrt2}.
\end{aligned}$$

## 5. The V groove

On the $[01\bar1]$ stripe $R_{\rm up}=R_A$ and $R_{\rm over}=R_B$. Then

$$x_{\rm over}-x_{\rm up}=\sqrt{\tfrac32}(R_B-R_A)t+\sqrt2\,y>0,$$

so the overhang loses at every depth. The vertical wall loses too if $R_{110}>\sqrt{3/2}\,R_A$. The wall is $x_{\rm up}$, and at the floor, $y=R_{100}t$, the half-width is

$$x_f=\frac w2-\left(\frac{R_{100}}{\sqrt2}-\sqrt{\frac32}R_A\right)t .$$

The floor shrinks if the bracket is positive, that is, if $R_A<R_{100}/\sqrt3$. Setting $x_f=0$ gives the closure time

$$t_c=\frac{w/2}{R_{100}/\sqrt2-\sqrt{3/2}\,R_A}.$$

After closure the tip is where $x_{\rm up}=0$. Multiplying that equation by $\sqrt2$ gives

$$y_{\rm tip}=\frac{w}{\sqrt2}+\sqrt3\,R_At .$$

For $R_A=0$ etching stops at $w/\sqrt2$, the special case of section 1.

**Numbers.** Take $w=2000$ nm, $t=120$ s and $R_A,R_{100},R_{110},R_B=4,20,25,30$ nm/s. The bracket is $14.14-4.90=9.24$ nm/s, so $t_c=1000/9.24\approx108$ s, at a depth of 2164 nm. At 120 s the tip lies at

$$1414+6.93\times120\approx2246\ {\rm nm}.$$

Opening width supplies 1414 nm of this and the slow etching of A the remaining 830 nm or so. A rate one fifth of $R_{100}$ thus contributes over a third of the depth.

The closure threshold is $20/\sqrt3=11.55$ nm/s. With the other rates held fixed, $R_A=10$ nm/s leaves a floor 1545 nm wide after 120 s, narrower than the opening. With 13 nm/s the floor is 2427 nm wide: the walls still slope inwards, but the groove never closes.

## 6. The dovetail and its competitor

On the $[011]$ stripe $R_{\rm up}=R_B$ and $R_{\rm over}=R_A$. Near the mask the A overhang is the innermost line. Deeper down it moves outwards while the B line moves inwards. They meet where

$$\sqrt{\tfrac32}R_At+\frac{y}{\sqrt2}=\sqrt{\tfrac32}R_Bt-\frac{y}{\sqrt2}.$$

Collecting the terms in $y$ gives $\sqrt2\,y=\sqrt{3/2}\,(R_B-R_A)t$, so

$$y_*=\frac{\sqrt3}{2}(R_B-R_A)t .$$

Below $y_*$ the wall turns inwards again. Dividing by the depth $R_{100}t$ gives, for $R_B\ge R_A$, a hidden {110} wall and a floor that is still open, the overhanging fraction

$$f=\min\left[1,\ \frac{\sqrt3}{2}\,\frac{R_B-R_A}{R_{100}}\right].$$

Equal rates give $f=0$: no overhang, as in the lattice argument. Whether the groove is then a closed V depends on the conditions of section 5. If $R_B<R_{100}/\sqrt3$ the B walls can close the groove; the depth is then less than $R_{100}t$ and the fraction larger than $f$ (0.206 instead of 0.173 for $R_B=8$ nm/s and $w=500$ nm at 120 s, other rates as in section 5). A dovetail of full depth needs more than $R_A<R_B$:

$$R_B\ge R_A+\frac{2}{\sqrt3}R_{100}.$$

The vertical {110} wall must also stay hidden down to the end of the overhang. For a full dovetail this requires $R_{110}\ge\sqrt{3/2}\,R_A+R_{100}/\sqrt2$.

**Numbers.** The two conditions are $R_B\ge27.1$ nm/s and $R_{110}\ge4.9+14.1=19.0$ nm/s. The chosen 30 and 25 nm/s meet them. The depth is $20\times120=2400$ nm, and the width at the foot is

$$w+2\sqrt{\tfrac32}R_At+\sqrt2R_{100}t=2000+1176+3394=6570\ {\rm nm}.$$

The middle term is the undercut directly below the mask, 588 nm at each edge. The last and largest term comes from the slope of the wall and would remain if A did not etch at all.

Lowering $R_B$ to 15 nm/s, with the other rates fixed, gives $f=0.866\times11/20=0.476$. The overhang then ends at about 1140 nm, and the lower half of the groove narrows.

As a test of the minimum formula, the equation for $\partial x/\partial t$ was integrated on a 1 nm depth grid, with the corner rule applied locally at each point and a steep line in place of the floor. Over the upper 90% of the depth, the largest difference in wall position was below 0.01 nm for the V and the full dovetail, and 0.99 nm for the partial one. This tests the step from local motion to final shape, not the assumed rates, the corner rule or the step assumption, all of which the grid calculation shares with the formula.

## 7. Weighing what the model leaves out

The example's floor rate, 1.2 µm/min, is in the rough range of acid–peroxide baths for GaAs. The four rates are round model values, not data for a particular bath, and their order can change with composition. The demand on $R_B$ is severe: it must exceed $R_{100}$ by about a third here. If B etched merely as fast as (100), at 20 nm/s, $f$ would be $0.866\times16/20\approx0.69$.

The following estimates use rough inputs.

- **Oxidant supply.** Take 1 mol/L peroxide, diffusivity $10^{-9}$ m²/s and a 50 µm diffusion layer. Oxidation to Ga(III) and As(V) takes eight electrons per GaAs pair, hence four peroxide molecules (stopping at As(III) would take six electrons and raise the limit below to about 180 nm/s). With a lattice constant of about 0.57 nm and four GaAs pairs per cubic cell, diffusion could sustain about 140 nm/s. Etching at 20 nm/s over the whole wafer would lower the surface concentration by about one seventh of the bath value. For a single stripe in a masked wafer the oxidant also arrives from the sides, so the drop above the opening is smaller than this. Inside the dovetail, the supply for a floor 6570 nm wide must pass through an opening of 2000 nm and down a depth of 2.4 µm. Neglecting the consumption by the slow walls (about 18% of that of the floor), and taking the flux density at the opening to persist all the way down, the further drop is about $\tfrac17\times\tfrac{2.4}{50}\times\tfrac{6570}{2000}\approx2\%$ of the bath value, so the concentration is nearly uniform there.
- **Temperature.** With an activation energy of 0.4 eV near 295 K, a rise of 2 K speeds the surface reaction by about 11%; for first-order kinetics the whole-wafer depletion estimated above would trim this to 9–10%, and the smaller depletion at a single stripe would trim it less; this is ignored here. If all rates share this factor, it acts like a longer etch: the dovetail deepens by about 11%, but the closed V by about 4%, because its 1414 nm part does not depend on rate.
- **Alignment.** A 200 µm stripe turned by 0.1° is displaced sideways by 349 nm from end to end. If slow walls straighten along the crystal direction over the full length, the V widens by up to this amount. Once closed, it would be deeper by $349/\sqrt2\approx247$ nm. But an opening of 2349 nm closes only at $1174.5/9.24\approx127$ s, so at 120 s it still has a flat floor about 130 nm wide at the depth $R_{100}t=2400$ nm. The deepening at 120 s is therefore at most $2400-2246=154$ nm, or about 7%. This bound is far from being reached, because a wall straightens only as fast as its steps run along the stripe. With step speed $v$ the two walls together widen the groove by at most $2vt\tan0.1^\circ$. A floor still open at 120 s needs a widening of about $2(9.24\times120-1000)\approx218$ nm, or $v\approx520$ nm/s. For $v=30$ nm/s, the fastest rate in the model, the widening is about 13 nm and the deepening about 9 nm, or 0.4%.

For these inputs, the temperature rise deepens the V by about 4%, and misalignment deepens it by less than 1% if steps run no faster than the listed rates. Within the listed facets, the choice of shape stands as long as the rates still satisfy the inequalities of sections 5 and 6. An orientation missing from the list of facets could do more, since it can cut off a corner and add a wall, and it need not be slow to do so. The foot of the full dovetail moves from the mask edge at 19.0 nm/s sideways and 20 nm/s downwards, so a face tilted by $\theta$ from the floor stays hidden only if its rate is at least $20\cos\theta+19.0\sin\theta$ nm/s. For {311} ($\theta=25.2^\circ$) this is 26.2 nm/s and for {211} ($\theta=35.3^\circ$) 27.3 nm/s, both above $R_{100}$. A {311} face etching at 20 nm/s would end the overhang at about 74% of the depth. The V is exposed in the same way. The edge of its floor moves inwards at 9.24 nm/s, so a {311}A face stays hidden only above $20\cos\theta-9.24\sin\theta\approx14.1$ nm/s. At 10 nm/s it would close the groove at about 53 s and put the tip at $(1200+1000\sin\theta)/\cos\theta\approx1800$ nm after 120 s. The threshold of 14.1 nm/s is the rate that the step assumption itself gives this face, so the V has no margin: any slower {311}A face shortens the closure time. Its effect on the depth can be temporary, because the A walls overtake it. At 14 nm/s the tip at 120 s is unchanged, and at 10 nm/s it is back on the formula for $y_{\rm tip}$ by 300 s. Steeper faces matter as well. An overhanging {221} face ($\theta=109.5^\circ$) stays hidden in the dovetail only above 11.3 nm/s; at 8 nm/s it would steepen the lower wall to $70.5^\circ$ and narrow the foot to about 5730 nm. The full dovetail with its wall angle and foot width, the closure time of the V, and the depth of the V for some time after closure thus rest on the step assumption of section 4.

## Computed values

```
LATTICE
face (1, 1, 1): bonds cut per Ga 1, per As 3; termination Ga
face (-1, -1, -1): bonds cut per Ga 3, per As 1; termination As
stripe [01-1]: upward-facing walls Ga, overhanging walls As
stripe [011]: upward-facing walls As, overhanging walls Ga
electrons per dangling bond: Ga 0.75, As 1.25
Ga stable: [01-1] V, [011] dovetail
lattice wall angles: 54.74, 54.74 degrees
angle from face normals: 54.74 degrees
As stable: [01-1] dovetail, [011] V
both stable: [01-1] V, [011] V
opposite wafer face, Ga stable: [01-1] dovetail, [011] V
WORKED EXAMPLE
rates A, 100, 110, B: 4, 20, 25, 30 nm/s
opening width: 2000 nm; etch time: 120 s
undercut at each mask edge: 588 nm
V closure: time 108.2 s, depth 2164 nm
V depth: formula 2246 nm, front 2246 nm
V depth if R_A were zero: 1414 nm
V depth growth after closure: 6.93 nm/s
dovetail depth: 2400 nm
dovetail width just below mask: 3176 nm
dovetail foot width: formula 6570 nm, front 6570 nm
R_B needed for full dovetail: 27.1 nm/s
partial case R_B: 15 nm/s
overhang depth fraction: formula 0.476, front 0.476
R_A threshold for V closure: 11.55 nm/s
floor width for R_A = 10 nm/s: 1545 nm
floor width for R_A = 13 nm/s: 2427 nm
largest wall difference, V: 0.00 nm
largest wall difference, dovetail: 0.00 nm
largest wall difference, partial: 0.99 nm
NEGLECTED EFFECTS, ROUGH INPUTS
GaAs lattice constant: 0.565 nm
oxidant: 1.0 mol/L, diffusivity 1e-09 m2/s
bath diffusion layer: 50 um
peroxide molecules per GaAs pair: 4
diffusion-limited etch rate: 136 nm/s
oxidant drop across bath layer: 14.7 %
extra drop inside dovetail: 2.3 %
activation energy: 0.4 eV; bath: 295 K
rate change for +2 K: 11.2 %
stripe length: 200 um; misalignment: 0.1 degrees
largest sideways shift from misalignment: 349 nm
```
